**Core-level plasmon satellites from a half-space**

The program tests the satellite law I_n/I_0 = Σ_{m=0..n} a^(n−m) b^m/m!, where b is the mean number of intrinsic plasmons and a = λ/λ_p is the ratio of the total inelastic mean free path to that for plasmon creation. It asserts agreement of this law with a linear solution of the loss-ladder rate equations and with direct depth integration at two emission angles. It also asserts the Poisson law from diagonalized oscillators, the sum rule, the large-n limit and the recovery of a and b from two ratios. For the InP model, b = 0.284 and a = 0.662, which give satellite ratios of 0.946, 0.667 and 0.446. Letting the hole and the electron drive the same oscillators lowers these ratios by 12 to 18 percent, and the apparent b drops to 0.181. Further output sizes elastic scattering, surface plasmons, dispersion, the choice of cutoff, energy-dependent mean free paths and finite film thickness. The InP inputs are rough model values, so the output is not a first-principles prediction for the material.

## Numerical check

```python
"""
Result under test: areas of core-level plasmon satellites from a half-space,
  I_n / I_0 = sum_{m=0..n} a^(n-m) b^m / m!,   I_0 = lambda cos(theta) exp(-b)
(per unit emitter density and instrument factor), where
  b        mean number of intrinsic plasmons (Poisson distributed)
  lambda_p mean free path for bulk-plasmon creation
  lambda_o mean free path for all other losses
  lambda   total: 1/lambda = 1/lambda_p + 1/lambda_o;  a = lambda/lambda_p
Interference of intrinsic and extrinsic creation is neglected in the result
and sized separately. Algebra in atomic units; printed in eV and angstrom.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.special import sici, gammainc, gammaincc
from scipy.stats import poisson

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10  # angstrom


def satellite_ratio(n, a, b):
    return sum(a**(n - m) * b**m / math.factorial(m) for m in range(n + 1))


def rate_equation_areas(b, plasmon_rates, other_rates):
    """Path-integrated populations of the loss ladder, by linear solve."""
    size = len(plasmon_rates)
    ladder = np.diag(plasmon_rates + other_rates)
    ladder -= np.diag(plasmon_rates[:-1], -1)
    return np.linalg.solve(ladder, poisson.pmf(np.arange(size), b))


def depth_area(n, b, mfp_p, mfp_o, cos_theta, thickness):
    """Depth integral with convolved Poisson counts at each depth."""
    def integrand(z):
        path = z / cos_theta
        counts = sum(poisson_weight(m, b) * poisson_weight(n - m, path / mfp_p)
                     for m in range(n + 1))
        return counts * math.exp(-path / mfp_o)
    return quad(integrand, 0, thickness, limit=300, epsabs=1e-10)[0]


def poisson_weight(k, mean):
    return math.exp(-mean) * mean**k / math.factorial(k)


# ---------- example: InP valence plasmon, P 2p photoelectron ----------
lattice_A, energy_eV, other_A, transport_A = 5.9, 1400.0, 90.0, 100.0
gap_eV, film_A = 5.0, 100.0
density = 32 / (lattice_A / BOHR)**3       # 4 formula units, 8 electrons each
k_fermi = (3 * math.pi**2 * density)**(1 / 3)
omega = math.sqrt(4 * math.pi * density)
speed = math.sqrt(2 * energy_eV / HARTREE)
q_cut = -k_fermi + math.sqrt(k_fermi**2 + 2 * omega)
mfp_o = other_A / BOHR


def pole_parameters(cutoff):
    b_value = cutoff / (math.pi * omega)
    rate = omega / speed**2 * math.log(cutoff * speed / omega)
    return b_value, rate


b, rate_p = pole_parameters(q_cut)
mfp_p = 1 / rate_p
mfp = 1 / (rate_p + 1 / mfp_o)
a = mfp / mfp_p
ratios = np.array([satellite_ratio(n, a, b) for n in range(6)])

# ---------- intrinsic Poisson law from diagonalized oscillators ----------
size = 45
lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
mode_counts = []
for coupling in (0.40, 0.35):
    shifted = np.diag(np.arange(float(size))) + coupling * (lower + lower.T)
    vectors = np.linalg.eigh(shifted)[1]
    mode_counts.append(vectors[0, :]**2)
total_counts = np.convolve(*mode_counts)[:8]
poisson_error = np.max(np.abs(
    total_counts - poisson.pmf(np.arange(8), 0.40**2 + 0.35**2)))
assert poisson_error < 1e-10

# ---------- satellite law against ladder, depth integral and series ----------
levels = 70
flat = np.ones(levels)
areas = rate_equation_areas(b, flat * rate_p, flat / mfp_o)
ladder_error = np.max(np.abs(areas[:6] / areas[0] - ratios))
assert ladder_error < 1e-10
depth_error = 0.0
for cos_theta in (1.0, 0.5):
    for n in range(5):
        direct = depth_area(n, b, mfp_p, mfp_o, cos_theta, 45 * mfp * cos_theta)
        formula = mfp * cos_theta * math.exp(-b) * ratios[n]
        depth_error = max(depth_error, abs(direct / formula - 1))
assert depth_error < 1e-7
assert abs(areas.sum() / mfp_o - 1) < 1e-8
for n in range(6):
    closed = a**n * math.exp(b / a) * gammaincc(n + 1, b / a)
    assert abs(closed / (areas[n] / areas[0]) - 1) < 1e-10
assert abs(areas[15] / areas[0] / (a**15 * math.exp(b / a)) - 1) < 1e-9
x, sa, sb = sp.symbols("x a b", positive=True)
series = sp.series(sp.exp(sb * x) / (1 - sa * x), x, 0, 5).removeO()
for n in range(5):
    difference = sp.expand(series).coeff(x, n) - satellite_ratio(n, sa, sb)
    assert abs(float(difference.subs({sa: 0.61, sb: 0.37}))) < 1e-12
r1, r2 = areas[1] / areas[0], areas[2] / areas[0]
a_inverted = math.sqrt(2 * r2 - r1**2)
assert abs(a_inverted - a) < 1e-9 and abs(r1 - a_inverted - b) < 1e-9

# ---------- b from an explicit sum over plasmon modes in a box ----------
modes = 120
half = (np.arange(modes) + 0.5)**2
square = half[:, None, None] + half[None, :, None] + half[None, None, :]
step_q = q_cut / modes
inside = square[square < modes**2] * step_q**2
b_sum = 8 * np.sum(2 * math.pi / (omega * inside)) * (step_q / (2 * math.pi))**3
# the 1/q^2 peak at the origin leaves an error of order 1/modes
assert abs(b_sum / b - 1) < 6e-3


# ---------- hole and electron driving the same oscillators ----------
def driven_means(points):
    """Path, extrinsic mean and interference term on a uniform time mesh."""
    time = np.linspace(0, 200.0, points)
    sine_integral = sici(q_cut * speed * time)[0]
    over_time = np.full(points, q_cut * speed)
    over_time[1:] = sine_integral[1:] / time[1:]
    first = cumulative_trapezoid(np.cos(omega * time) * over_time, time, initial=0)
    second = cumulative_trapezoid(np.cos(omega * time) * sine_integral, time,
                                  initial=0)
    extrinsic = 2 * omega / (math.pi * speed) * (time * first - second)
    cross = -2 / (math.pi * speed) * cumulative_trapezoid(
        np.sin(omega * time) * over_time, time, initial=0)
    return speed * time, extrinsic, cross


def coherent_ratios(points):
    path, extrinsic, cross = driven_means(points)
    mean = b + extrinsic + cross
    assert mean.min() > 0
    area = [trapezoid(np.exp(-path / mfp_o - mean) * mean**n / math.factorial(n),
                      path) for n in range(4)]
    return np.array(area) / area[0]


path, extrinsic, cross = driven_means(40001)
slope_ratio = extrinsic[-1] / (path[-1] * rate_p)
assert abs(slope_ratio - 1) < 2e-3
top = q_cut * speed / omega
log_part = quad(lambda u: math.log((1 + u) / (1 - u)) / u, 0, 1)[0]
log_part += quad(lambda u: math.log((u + 1) / (u - 1)) / u, 1, top)[0]
cross_limit = -log_part / (math.pi * speed)
# the finite path leaves an oscillation of order 1/(omega * time)
assert abs(cross[-1] / cross_limit - 1) < 0.02
coherent = coherent_ratios(40001)
mesh_shift = np.max(np.abs(coherent - coherent_ratios(20001)))
assert mesh_shift < 1e-4
assert coherent[1] < ratios[1]
a_apparent = math.sqrt(2 * coherent[2] - coherent[1]**2)
b_apparent = coherent[1] - a_apparent

# ---------- elastic scattering by reversed trajectories ----------
rng = np.random.default_rng(7)
walkers = 200000
transport = transport_A / BOHR
exit_path = np.full(walkers, np.inf)
alive = np.arange(walkers)
depth, travelled, mu = np.zeros(walkers), np.zeros(walkers), np.ones(walkers)
while alive.size:
    step = rng.exponential(transport, alive.size)
    new_depth = depth + mu * step
    out = new_depth < 0
    exit_path[alive[out]] = travelled[out] - depth[out] / mu[out]
    travelled = travelled + step
    keep = (~out) & (travelled < 40 * mfp)
    alive, depth, travelled = alive[keep], new_depth[keep], travelled[keep]
    mu = rng.uniform(-1, 1, alive.size)
elastic_factor = [np.mean(gammainc(k + 1, exit_path / mfp)) for k in range(4)]
albedo = mfp / (mfp + transport)
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes, weights = (nodes + 1) / 2, weights / 2
h_nodes = np.ones(48)
for _ in range(200):
    kernel = nodes[None, :] / (nodes[:, None] + nodes[None, :])
    h_nodes = 1 / (math.sqrt(1 - albedo)
                   + albedo / 2 * kernel @ (weights * h_nodes))
h_normal = 1 / (math.sqrt(1 - albedo)
                + albedo / 2 * np.sum(weights * h_nodes * nodes / (1 + nodes)))
elastic_exact = math.sqrt(1 - albedo) * h_normal
assert abs(elastic_factor[0] - elastic_exact) < 2e-3  # sampling noise
elastic = [sum(b**(n - k) / math.factorial(n - k) * a**k * elastic_factor[k]
               for k in range(n + 1)) / elastic_factor[0] for n in range(4)]

# ---------- other neglected effects ----------
omega_s = omega / math.sqrt(2)


def surface_integrand(u):
    q = u * omega_s / speed
    amplitude = 2 * q * speed / (omega_s**2 + (q * speed)**2)
    return omega_s / 2 * amplitude**2 * omega_s / speed


surface_mean = quad(surface_integrand, 0, np.inf)[0]
assert abs(surface_mean / (math.pi / (2 * speed)) - 1) < 1e-7


def dispersed(q):
    return omega + 0.3 * k_fermi**2 * q**2 / omega


b_disp = omega**2 / math.pi * quad(lambda q: dispersed(q)**-3, 0, q_cut)[0]
rate_disp = (omega / speed)**2 * quad(
    lambda q: 1 / (q * dispersed(q)), omega / speed, q_cut)[0]
a_disp = rate_disp / (rate_disp + 1 / mfp_o)
b_alt, rate_alt = pole_parameters(omega / k_fermi)
a_alt = rate_alt / (rate_alt + 1 / mfp_o)

level_energy = energy_eV / HARTREE - omega * np.arange(levels)
level_speed = np.sqrt(2 * level_energy)
slowed = rate_equation_areas(
    b, omega / level_speed**2 * np.log(q_cut * level_speed / omega),
    level_energy[0] / level_energy / mfp_o)
slowed = slowed / slowed[0]
film = np.array([depth_area(n, b, mfp_p, mfp_o, 1.0, film_A / BOHR)
                 for n in range(4)])
film_ratio = film / film[0]
gapped_eV = math.hypot(omega * HARTREE, gap_eV)

# ---------- printed numbers ----------
print(f"InP lattice parameter (rough input): {lattice_A:.1f} angstrom")
print(f"P 2p kinetic energy (rough input): {energy_eV:.0f} eV")
print(f"other-loss mean free path (rough input): {other_A:.0f} angstrom")
print(f"valence density: {density:.5f} a.u.; k_F: {k_fermi:.4f} a.u.")
print(f"plasmon energy: {omega * HARTREE:.2f} eV = {omega:.4f} a.u.")
print(f"electron speed: {speed:.3f} a.u.; cutoff q_c: {q_cut:.4f} a.u.")
print(f"intrinsic mean b: {b:.4f}; box mode sum: {b_sum:.4f}")
print(f"plasmon mean free path: {mfp_p * BOHR:.2f} angstrom")
print(f"total mean free path: {mfp * BOHR:.2f} angstrom")
print(f"extrinsic ratio a: {a:.4f}")
for n in range(1, 5):
    print(f"n={n}: I_n/I_0 = {ratios[n]:.4f}; a^n = {a**n:.4f}; "
          f"b^n/n! = {b**n / math.factorial(n):.5f}")
print(f"I_4/I_3: {ratios[4] / ratios[3]:.4f}")
print(f"intrinsic share of first satellite: {b / (a + b):.4f}")
no_loss = mfp * math.exp(-b) * BOHR
print(f"no-loss equivalent thickness: {no_loss:.2f} angstrom = {no_loss / 10:.3f} nm")
print(f"no-loss factor exp(-b): {math.exp(-b):.4f}")
print(f"no-loss share of whole series: {(1 - a) * math.exp(-b):.4f}")
print(f"summed series equivalent thickness: {areas.sum() * BOHR:.2f} angstrom")
print(f"oscillator Poisson max error: {poisson_error:.1e}")
print(f"ladder max error in ratios: {ladder_error:.1e}")
print(f"depth-integral max relative error: {depth_error:.1e}")
print(f"driven/linear extrinsic mean, long path: {slope_ratio:.5f}")
print(f"interference term, long path: {cross_limit:.4f}")
print(f"estimate -pi/(2v): {-math.pi / (2 * speed):.4f}")
print("with interference and extrinsic transient, I_n/I_0 n=1,2,3: "
      + ", ".join(f"{r:.4f}" for r in coherent[1:]))
print("relative change n=1,2,3: "
      + ", ".join(f"{100 * (coherent[n] / ratios[n] - 1):.1f}" for n in (1, 2, 3))
      + " percent")
print(f"apparent a: {a_apparent:.4f}; apparent b: {b_apparent:.4f}")
print(f"time-mesh shift of these ratios: {mesh_shift:.1e}")
print(f"transport mean free path (rough input): {transport_A:.0f} angstrom")
print(f"elastic no-loss factor: {elastic_factor[0]:.4f}; "
      f"H function: {elastic_exact:.4f}")
print("with elastic scattering, I_n/I_0 n=1,2,3: "
      + ", ".join(f"{r:.3f}" for r in elastic[1:]))
print(f"surface plasmons per normal crossing: {surface_mean:.4f}")
print(f"surface plasmon energy: {omega_s * HARTREE:.2f} eV")
print(f"with dispersion, cutoff kept at q_c: b = {b_disp:.4f}, a = {a_disp:.4f}, "
      f"I_1/I_0 = {a_disp + b_disp:.4f}")
print(f"cutoff omega_p/k_F: b = {b_alt:.4f}, a = {a_alt:.4f}, "
      f"I_1/I_0 = {a_alt + b_alt:.4f}")
print("energy-dependent paths, I_n/I_0 n=1,2,3: "
      + ", ".join(f"{r:.4f}" for r in slowed[1:4]))
print(f"plasmon energy with {gap_eV:.0f} eV average gap (rough): "
      f"{gapped_eV:.2f} eV")
print(f"film of {film_A:.0f} angstrom, I_n/I_0 n=1,2,3: "
      + ", ".join(f"{r:.4f}" for r in film_ratio[1:]))
print("ALL CHECKS PASSED")
```

It prints:

```
InP lattice parameter (rough input): 5.9 angstrom
P 2p kinetic energy (rough input): 1400 eV
other-loss mean free path (rough input): 90 angstrom
valence density: 0.02309 a.u.; k_F: 0.8809 a.u.
plasmon energy: 14.66 eV = 0.5386 a.u.
electron speed: 10.144 a.u.; cutoff q_c: 0.4804 a.u.
intrinsic mean b: 0.2839; box mode sum: 0.2829
plasmon mean free path: 45.90 angstrom
total mean free path: 30.40 angstrom
extrinsic ratio a: 0.6623
n=1: I_n/I_0 = 0.9462; a^n = 0.6623; b^n/n! = 0.28391
n=2: I_n/I_0 = 0.6669; a^n = 0.4386; b^n/n! = 0.04030
n=3: I_n/I_0 = 0.4455; a^n = 0.2905; b^n/n! = 0.00381
n=4: I_n/I_0 = 0.2953; a^n = 0.1924; b^n/n! = 0.00027
I_4/I_3: 0.6629
intrinsic share of first satellite: 0.3001
no-loss equivalent thickness: 22.88 angstrom = 2.288 nm
no-loss factor exp(-b): 0.7528
no-loss share of whole series: 0.2543
summed series equivalent thickness: 90.00 angstrom
oscillator Poisson max error: 2.8e-17
ladder max error in ratios: 1.1e-16
depth-integral max relative error: 3.9e-15
driven/linear extrinsic mean, long path: 1.00027
interference term, long path: -0.1479
estimate -pi/(2v): -0.1549
with interference and extrinsic transient, I_n/I_0 n=1,2,3: 0.8297, 0.5548, 0.3662
relative change n=1,2,3: -12.3, -16.8, -17.8 percent
apparent a: 0.6490; apparent b: 0.1807
time-mesh shift of these ratios: 1.8e-06
transport mean free path (rough input): 100 angstrom
elastic no-loss factor: 0.9581; H function: 0.9579
with elastic scattering, I_n/I_0 n=1,2,3: 0.920, 0.626, 0.403
surface plasmons per normal crossing: 0.1549
surface plasmon energy: 10.36 eV
with dispersion, cutoff kept at q_c: b = 0.2409, a = 0.6535, I_1/I_0 = 0.8944
cutoff omega_p/k_F: b = 0.3613, a = 0.6851, I_1/I_0 = 1.0464
energy-dependent paths, I_n/I_0 n=1,2,3: 0.9378, 0.6545, 0.4326
plasmon energy with 5 eV average gap (rough): 15.49 eV
film of 100 angstrom, I_n/I_0 n=1,2,3: 0.8619, 0.4953, 0.2356
ALL CHECKS PASSED
```
